# Equilibrium Width of Alternating Surface-Stress Domains: test program

```python
"""
Stress domains on the surface of an elastic half-space.

Result under test: stripes of equal width l, whose surface stress alternates by
F, have energy per area  E(l) = [C1 - C2 ln(l/(pi a))]/l  for l >> pi a and
l >> the spread of a boundary's force profile, with
C2 = (1-nu) F^2/(2 pi mu), and the best width is l* = pi a exp(1 + C1/C2).

C1  energy of a domain boundary per length      F   surface-stress difference
mu  shear modulus, nu Poisson ratio             S   surface compliance: u_k = S f_k/|k|
a   core length: 2a = exp(mean of ln|x-x'|) over the force profile of a boundary
p   imbalance: the two domain widths are l(1+p) and l(1-p)
Working units: nm and meV.
"""
import numpy as np
from numpy.polynomial import laguerre
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import ndtr

pi = np.pi
# 1 N/m in meV/nm^2; the same number converts 1 GPa to meV/nm^3
UNIT = 1e3 * 1e-18 / const.e


# ---------- elastic half-space from its energy functional ----------
def cubic_stiffness(c11, c12, c44, angle=0.0):
    """Stiffness tensor of a cubic solid, turned about the surface normal z."""
    d = np.eye(3)
    tensor = (c12 * np.einsum('ij,kl->ijkl', d, d)
              + c44 * (np.einsum('ik,jl->ijkl', d, d)
                       + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    c, s = np.cos(angle), np.sin(angle)
    r = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r, tensor)


def surface_compliance(stiffness, size=12):
    """Minimise elastic energy minus work for a tangential load exp(ix), k=1.
    Depth functions: Laguerre polynomials of 2z times exp(-z)."""
    nodes, weights = laguerre.laggauss(40)
    values = laguerre.lagvander(nodes, size - 1)
    slopes = 2 * values @ (-np.triu(np.ones((size, size)), 1)) - values
    gradient = np.array([1j * values, 0 * values, slopes])
    overlap = np.einsum('jqm,q,lqn->jlmn', gradient.conj(), weights / 2,
                        gradient, optimize=True)
    matrix = np.einsum('ijkl,jlmn->imkn', stiffness, overlap)
    matrix = matrix.reshape(3 * size, 3 * size)
    load = np.zeros(3 * size)
    load[:size] = 1.0            # every depth function equals 1 at the surface
    return float(np.real(load @ np.linalg.solve(matrix, load)))


def coupling(stress_difference, shear, poisson):
    return (1 - poisson) * stress_difference**2 / (2 * pi * shear)


def best_width(c1, c2, core):
    return pi * core * np.exp(1 + c1 / c2)


# ---------- example inputs (round, rough) ----------
F_Nm, mu_GPa, nu = 1.0, 70.0, 0.2
C1, a = 40.0, 0.2
F, mu = F_Nm * UNIT, mu_GPa * UNIT
C2 = coupling(F, mu, nu)
width = best_width(C1, C2, a)

# compliance from the energy functional against (1-nu)/mu, several nu
for trial_nu in (0.0, 0.2, 0.4):
    lame = 2 * mu * trial_nu / (1 - 2 * trial_nu)
    S_trial = surface_compliance(cubic_stiffness(lame + 2 * mu, lame, mu))
    assert abs(S_trial * mu / (1 - trial_nu) - 1) < 1e-8
lame = 2 * mu * nu / (1 - 2 * nu)
S = surface_compliance(cubic_stiffness(lame + 2 * mu, lame, mu))


# ---------- energy of explicit stress profiles ----------
def relaxation_energy(stress, period):
    """Energy change per area (negative) as a periodic stress profile relaxes."""
    n = len(stress)
    amplitude = np.fft.fft(stress) / n
    k = 2 * pi * np.fft.fftfreq(n, d=period / n)
    return -0.5 * S * np.sum(np.abs(k) * np.abs(amplitude)**2)


def ramp(x):
    return np.clip(x + 0.5, 0, 1)


# mean of ln|x-x'| over unit-size force profiles, by quadrature
log_gauss = quad(lambda x: np.log(x) * np.exp(-x * x / 4) / np.sqrt(pi),
                 0, 1)[0]
log_gauss += quad(lambda x: np.log(x) * np.exp(-x * x / 4) / np.sqrt(pi),
                  1, 40)[0]
log_ramp = quad(lambda x: 2 * (1 - x) * np.log(x), 0, 1)[0]
core_gauss, core_ramp = np.exp(log_gauss) / 2, np.exp(log_ramp) / 2
assert abs(core_gauss - np.exp(-np.euler_gamma / 2) / 2) < 1e-7
assert abs(core_ramp - np.exp(-1.5) / 2) < 1e-7

# logarithmic law for Gaussian and ramp cores; neglected terms are O(1/l^2)
for l_test in (100.0, 200.0):
    x = np.arange(2**15) * 2 * l_test / 2**15
    for step, core in ((ndtr, core_gauss), (ramp, core_ramp)):
        tau = F * (step(x - l_test / 2) - step(x - 1.5 * l_test))
        log_found = -relaxation_energy(tau, 2 * l_test) * l_test / C2
        assert abs(log_found - np.log(l_test / (pi * core))) < 5e-4

# Lorentzian cores of half-width 1: ln coth(pi/l) holds even for overlapping cores
for l_test in (4.0, 30.0):
    x = np.arange(4096) * 2 * l_test / 4096
    tau = np.zeros_like(x)
    for n in range(-400, 402):
        tau += F * (-1)**n * np.arctan(x - l_test / 2 - n * l_test) / pi
    log_found = -relaxation_energy(tau, 2 * l_test) * l_test / C2
    assert abs(log_found + np.log(np.tanh(pi / l_test))) < 3e-4
# the Lorentzian obeys the general definition of the core length
log_lorentz = quad(lambda t: np.log(2 * np.tan(t)) * 2 / pi, 0, pi / 4)[0]
log_lorentz += quad(lambda t: np.log(2 / np.tan(t)) * 2 / pi, 0, pi / 4)[0]
assert abs(np.exp(log_lorentz) / 2 - 1) < 1e-7

# ---------- minimum of the explicit mode sum ----------
modes = np.arange(1, 4001)


def stripe_energy(l, p=0.0, strain=0.0, c1=C1):
    """Energy per area from the Fourier modes of the two line forces per period."""
    k = pi * modes / l
    force_squared = (F / l)**2 * np.sin(k * l * (1 + p) / 2)**2
    released = S * np.sum(force_squared * np.exp(-2 * k * a) / k)
    return c1 / l - released - F * strain * p / 2


def numerical_minimum(c1):
    guess = np.log(best_width(c1, C2, a))
    found = minimize_scalar(lambda t: stripe_energy(np.exp(t), c1=c1),
                            bounds=(guess - 1, guess + 1), method='bounded',
                            options={'xatol': 1e-10})
    return np.exp(found.x), found.fun


for ratio in (1.5, 2.5, C1 / C2):
    predicted = best_width(ratio * C2, C2, a)
    found_width, found_energy = numerical_minimum(ratio * C2)
    corrected = predicted * (1 - (pi * a / predicted)**2)
    assert abs(found_width / corrected - 1) < 1e-4
    assert found_energy < 0
width_numeric, energy_numeric = numerical_minimum(C1)
assert abs(energy_numeric * width / C2 + 1) < 1e-3
h = 0.02 * width
curvature = (stripe_energy(width + h) - 2 * stripe_energy(width)
             + stripe_energy(width - h)) / h**2
assert abs(curvature * width**3 / C2 - 1) < 5e-3

# ---------- uniform strain and unequal widths ----------
critical_strain = pi * C2 / (F * width)
# closed form for unequal widths, without strain
for p_test in (0.3, 0.7):
    closed = (C1 - C2 * np.log(width * np.cos(pi * p_test / 2) / (pi * a))) / width
    assert abs(stripe_energy(width, p_test) - closed) < 2e-3 * C2 / width
strained = minimize(lambda v: stripe_energy(width * np.exp(v[0]), v[1],
                                            0.5 * critical_strain),
                    [0.0, 0.1], method='Nelder-Mead',
                    options={'xatol': 1e-7, 'fatol': 1e-13, 'maxiter': 600})
strained_width, strained_p = width * np.exp(strained.x[0]), strained.x[1]
half_angle = np.arcsin(0.5)
assert abs(strained_width * np.cos(half_angle) / width - 1) < 2e-3
assert abs(strained_p - 2 * half_angle / pi) < 2e-3


def lowest_excess(strain):
    """Lowest striped energy minus that of the single favoured domain."""
    return min(stripe_energy(l, p, strain) + F * strain / 2
               for l in width * np.linspace(0.4, 4, 30)
               for p in np.linspace(0, 0.95, 30))


assert lowest_excess(0.8 * critical_strain) < 0
assert lowest_excess(1.2 * critical_strain) > 0

# ---------- cubic anisotropy, boundaries along [110] ----------
cubic_GPa = (170.0, 60.0, 80.0)
cubic = cubic_stiffness(*[c * UNIT for c in cubic_GPa], angle=pi / 4)
S_cubic = surface_compliance(cubic)
assert abs(surface_compliance(cubic, 18) / S_cubic - 1) < 1e-5
C2_cubic = S_cubic * F**2 / (2 * pi)
width_cubic = best_width(C1, C2_cubic, a)

# ---------- kink entropy of an isolated step ----------
kink_energy, kink_spacing = 150.0, 0.8


def step_free_energy(temperature):
    kT = const.k * temperature / const.e * 1e3
    closed = np.log(1 / np.tanh(kink_energy / (2 * kT)))
    heights = np.arange(-300, 301)
    explicit = np.log(np.sum(np.exp(-np.abs(heights) * kink_energy / kT)))
    assert abs(closed - explicit) < 1e-10
    return C1 - kT / kink_spacing * closed


C2_more = coupling(1.1 * F, mu, nu)

print(f"stress difference F = {F_Nm:.2f} N/m")
print(f"shear modulus mu = {mu_GPa:.1f} GPa")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"boundary energy C1 = {C1:.1f} meV/nm")
print(f"core length a = {a:.2f} nm")
print(f"ramp width with the same a = {a / core_ramp:.2f} nm")
print(f"Gaussian deviation with the same a = {a / core_gauss:.3f} nm")
print(f"core/deviation, Gaussian = {core_gauss:.4f}")
print(f"core/width, ramp = {core_ramp:.4f}")
print(f"S*mu from energy functional = {S * mu:.6f}")
print(f"elastic coefficient C2 = {C2:.3f} meV/nm")
print(f"ratio C1/C2 = {C1 / C2:.4f}")
print(f"exponential exp(1+C1/C2) = {np.exp(1 + C1 / C2):.3f}")
print(f"pi*a = {pi * a:.4f} nm")
print(f"best width l*, formula = {width:.3f} nm")
print(f"best width, mode sum = {width_numeric:.3f} nm")
print(f"period 2 l* = {2 * width:.2f} nm")
print(f"energy -C2/l* = {-C2 / width:.5f} meV/nm^2")
print(f"minimum energy, mode sum = {energy_numeric:.5f} meV/nm^2")
print(f"energy at l*/2, mode sum = {stripe_energy(width / 2):.5f} meV/nm^2")
print(f"energy at 2 l*, mode sum = {stripe_energy(2 * width):.5f} meV/nm^2")
print(f"Lorentzian-core narrowing (pi a/l*)^2 = {(pi * a / width)**2:.2e}")
print(f"C2 with F raised 10% = {C2_more:.3f} meV/nm")
print(f"l* with F raised 10% = {best_width(C1, C2_more, a):.2f} nm")
print("cubic C11, C12, C44 = %.0f, %.0f, %.0f GPa" % cubic_GPa)
print(f"C2, cubic solid = {C2_cubic:.3f} meV/nm")
print(f"l*, cubic solid = {width_cubic:.2f} nm")
print(f"critical strain e_c = {critical_strain:.3e}")
print(f"width at e_c/2, mode sum = {strained_width:.2f} nm")
print(f"imbalance p at e_c/2, mode sum = {strained_p:.4f}")
print(f"kink energy = {kink_energy:.0f} meV")
print(f"kink site spacing = {kink_spacing:.1f} nm")
for T in (300.0, 600.0):
    C1_T = step_free_energy(T)
    print(f"C1 with kink entropy, {T:.0f} K = {C1_T:.2f} meV/nm")
    print(f"l* with kink entropy, {T:.0f} K = {best_width(C1_T, C2, a):.2f} nm")
print("finished without a failed check")
```

It prints:

```
stress difference F = 1.00 N/m
shear modulus mu = 70.0 GPa
Poisson ratio nu = 0.20
boundary energy C1 = 40.0 meV/nm
core length a = 0.20 nm
ramp width with the same a = 1.79 nm
Gaussian deviation with the same a = 0.534 nm
core/deviation, Gaussian = 0.3747
core/width, ramp = 0.1116
S*mu from energy functional = 0.800000
elastic coefficient C2 = 11.353 meV/nm
ratio C1/C2 = 3.5234
exponential exp(1+C1/C2) = 92.146
pi*a = 0.6283 nm
best width l*, formula = 57.897 nm
best width, mode sum = 57.890 nm
period 2 l* = 115.79 nm
energy -C2/l* = -0.19609 meV/nm^2
minimum energy, mode sum = -0.19609 meV/nm^2
energy at l*/2, mode sum = -0.12040 meV/nm^2
energy at 2 l*, mode sum = -0.16600 meV/nm^2
Lorentzian-core narrowing (pi a/l*)^2 = 1.18e-04
C2 with F raised 10% = 13.737 meV/nm
l* with F raised 10% = 31.41 nm
cubic C11, C12, C44 = 170, 60, 80 GPa
C2, cubic solid = 10.857 meV/nm
l*, cubic solid = 68.01 nm
critical strain e_c = 9.870e-05
width at e_c/2, mode sum = 66.84 nm
imbalance p at e_c/2, mode sum = 0.3333
kink energy = 150 meV
kink site spacing = 0.8 nm
C1 with kink entropy, 300 K = 39.80 meV/nm
l* with kink entropy, 300 K = 56.91 nm
C1 with kink entropy, 600 K = 32.89 meV/nm
l* with kink entropy, 600 K = 30.95 nm
finished without a failed check
```
